# The inertial sum rule for n and the dc term for ε₁: a numerical check

```python
"""Sum rules for the refractive index n and the dielectric function eps1.

Claims under test (time factor exp(-i w t), N = n + i kappa = sqrt(eps)):
    integral_0^inf (n - 1) dw    = 0          (insulator or conductor)
    integral_0^inf (eps1 - 1) dw = -pi s0 / 2
Here w is a photon energy in eV and s0 = hbar sigma0 / epsilon0 in eV, with
sigma0 the dc conductivity.  chi = eps - 1.  Both rules follow from
    G(y) = y^2 P integral_0^inf f(x)/(y^2 - x^2) dx -> integral_0^inf f dx.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import wofz


def oscillator(w, strength, resonance, damping):
    """Susceptibility of a Lorentz oscillator; resonance 0 is a Drude term."""
    return strength**2 / (resonance**2 - w * w - 1j * damping * w)


def index_minus_one(chi):
    """N - 1 written without cancellation at small chi."""
    return chi / (np.sqrt(1 + chi) + 1)


def integrate(f, low=np.exp(-55.0), high=np.exp(35.0), points=200001):
    """Integral of f over w, by the trapezoidal rule in ln w."""
    u = np.linspace(np.log(low), np.log(high), points)
    w = np.exp(u)
    return trapezoid(f(w) * w, u)


def principal_G(f, y, step=0.002, half_count=30000):
    """G(y), with x = y exp(v) and sample points symmetric about the pole."""
    v = (np.arange(-half_count, half_count) + 0.5) * step
    return -0.5 * y * step * np.sum(f(y * np.exp(v)) / np.sinh(v))


# Model parameters in eV
INS_WP, INS_W0, INS_G = 10.0, 5.0, 1.0
DRU_WP, DRU_G = 6.0, 0.5
LOR_WP, LOR_W0, LOR_G = 8.0, 4.0, 1.0
GAU_S0, GAU_WIDTH = 20.0, 6.0


def chi_ins(w):
    return oscillator(w, INS_WP, INS_W0, INS_G)


def chi_met(w):
    return (oscillator(w, DRU_WP, 0.0, DRU_G)
            + oscillator(w, LOR_WP, LOR_W0, LOR_G))


def chi_gau(w):
    """Conductor with hbar sigma1/epsilon0 = GAU_S0 exp(-(w/GAU_WIDTH)^2)."""
    return 1j * GAU_S0 * wofz(w / GAU_WIDTH) / w


def n1(chi):
    return lambda w: index_minus_one(chi(w)).real


def e1(chi):
    return lambda w: chi(w).real


# The convergence theorem on a function whose integral is 1
def trial(x):
    return 1 / (1 + x)**2


middle = quad(lambda u: -1 / (1 + u), 0.5, 2.0, weight='cauchy', wvar=1.0)[0]
assert abs(middle) < 1e-10
trial_G = {y: principal_G(trial, y) for y in (10.0, 100.0, 1000.0)}
for y, value in trial_G.items():
    assert abs(value - 1) < 19 / y
assert abs(trial_G[1000.0] - 1) < abs(trial_G[100.0] - 1) < abs(trial_G[10.0] - 1)

# Spectral representation and absence of zeros in the upper half plane
for chi in (chi_ins, chi_met, chi_gau):
    for z in (2 + 1.5j, 7 + 0.8j, 3j):
        spectral = 2 / np.pi * integrate(
            lambda x: x * chi(x).imag / (x * x - z * z))
        assert abs(spectral - chi(z)) < 1e-7 * (1 + abs(chi(z)))
    re, im = np.meshgrid(np.geomspace(0.01, 100, 60), np.geomspace(0.01, 100, 60))
    assert np.all(chi(re + 1j * im).imag > 0)
    assert np.all(chi(1j * np.geomspace(0.01, 100, 60)).real > 0)

# Dispersion relations; only the one for eps needs the dc term
s0_met = 1e-9 * chi_met(1e-9).imag
assert abs(s0_met / (DRU_WP**2 / DRU_G) - 1) < 1e-6
for chi, s0 in ((chi_ins, 0.0), (chi_met, s0_met), (chi_gau, GAU_S0)):
    for y in (0.7, 3.0, 12.0):
        kappa = index_minus_one(chi(y)).imag
        assert abs(2 / (np.pi * y) * principal_G(n1(chi), y) - kappa) < 1e-6
        eps2 = s0 / y + 2 / (np.pi * y) * principal_G(e1(chi), y)
        assert abs(eps2 - chi(y).imag) < 1e-6 * (1 + s0)

# Limiting laws at low and high frequency for the Drude-Lorentz conductor
low_ratio = n1(chi_met)(1e-8) / np.sqrt(s0_met / 2e-8)
assert abs(low_ratio - 1) < 1e-3
kappa_tail = 1000.0**3 * index_minus_one(chi_met(1000.0)).imag
tail_formula = (DRU_WP**2 * DRU_G + LOR_WP**2 * LOR_G) / 2
assert abs(kappa_tail / tail_formula - 1) < 1e-3

# The two sum rules
n_sums = [integrate(n1(chi)) for chi in (chi_ins, chi_met, chi_gau)]
e_sums = [integrate(e1(chi)) for chi in (chi_ins, chi_met, chi_gau)]
e_rule = [-np.pi * s0 / 2 for s0 in (0.0, s0_met, GAU_S0)]
assert max(abs(value) for value in n_sums) < 1e-6
for value, rule in zip(e_sums, e_rule):
    assert abs(value - rule) < 1e-6 * (1 + abs(rule))

# Balance of areas and cutoff error for the insulator
w_grid = np.geomspace(1e-3, 1e4, 20001)
assert np.count_nonzero(np.diff(np.sign(n1(chi_ins)(w_grid)))) == 1
crossing = brentq(n1(chi_ins), 5.0, 8.0)
area_plus = integrate(n1(chi_ins), high=crossing)
area_minus = integrate(n1(chi_ins), low=crossing)
assert abs(area_plus + area_minus) < 1e-5
cutoff = 100.0
cut_sum = integrate(n1(chi_ins), high=cutoff)
cut_formula = INS_WP**2 / (2 * cutoff)
assert abs(cut_sum / cut_formula - 1) < 0.01

# Plasma with and without damping, energies in units of the plasma energy
lossless = -1 + quad(lambda x: -1 / x**2 / (np.sqrt(1 - 1 / x**2) + 1),
                     1, np.inf)[0]
assert abs(lossless + np.pi / 2) < 1e-7
weak = 0.01
edge = np.sqrt(weak)


def chi_weak(w):
    return oscillator(w, 1.0, 0.0, weak)


weak_sum = integrate(n1(chi_weak))
weak_low = integrate(lambda w: 1 + n1(chi_weak)(w), high=edge)
weak_formula = np.pi / 2 - weak / (2 * edge)
assert abs(weak_sum) < 1e-6
assert abs(weak_low - weak_formula) < 1e-3

sigma0_SI = s0_met * const.e / const.hbar * const.epsilon_0

print("THEOREM, f = 1/(1+x)^2, integral of f = 1 (dimensionless)")
for y, value in trial_G.items():
    print(f"  G({y:.0f}) = {value:.6f}")
print("INSULATOR, one Lorentz oscillator")
print(f"  strength, resonance, damping = {INS_WP}, {INS_W0}, {INS_G} eV")
print(f"  static index n(0) = {1 + n1(chi_ins)(1e-9):.4f}")
print(f"  n = 1 crossed at {crossing:.4f} eV")
print(f"  area of n-1 below crossing = {area_plus:.4f} eV")
print(f"  area of n-1 above crossing = {area_minus:.4f} eV")
print(f"  |integral of n-1| = {abs(n_sums[0]):.1e} eV")
print(f"  |integral of eps1-1| = {abs(e_sums[0]):.1e} eV")
print(f"  integral of n-1 up to {cutoff:.0f} eV = {cut_sum:.4f} eV")
print(f"  cutoff formula wp^2/(2 cutoff) = {cut_formula:.4f} eV")
print("CONDUCTOR, Drude + Lorentz")
print(f"  Drude strength, damping = {DRU_WP}, {DRU_G} eV")
print(f"  Lorentz strength, resonance, damping = {LOR_WP}, {LOR_W0}, {LOR_G} eV")
print(f"  hbar sigma0/epsilon0 = {s0_met:.4f} eV")
print(f"  sigma0 = {sigma0_SI:.4e} S/m")
print(f"  |integral of n-1| = {abs(n_sums[1]):.1e} eV")
print(f"  integral of eps1-1 = {e_sums[1]:.4f} eV")
print(f"  -pi hbar sigma0/(2 epsilon0) = {e_rule[1]:.4f} eV")
for y in (10.0, 100.0, 1000.0):
    print(f"  y = {y:.0f} eV: G for n-1 = {principal_G(n1(chi_met), y):.3e} eV,"
          f" G for eps1-1 = {principal_G(e1(chi_met), y):.4f} eV")
print("CONDUCTOR, Gaussian sigma1")
print(f"  hbar sigma0/epsilon0, width = {GAU_S0}, {GAU_WIDTH} eV")
print(f"  |integral of n-1| = {abs(n_sums[2]):.1e} eV")
print(f"  integral of eps1-1 = {e_sums[2]:.4f} eV")
print(f"  -pi hbar sigma0/(2 epsilon0) = {e_rule[2]:.4f} eV")
print("PLASMA, energies in units of the plasma energy")
print(f"  lossless: integral of n-1 = {lossless:.4f}")
print(f"  damping {weak}: |integral of n-1| = {abs(weak_sum):.1e}")
print(f"  damping {weak}: integral of n up to {edge:.2f} = {weak_low:.4f}")
print(f"  estimate pi/2 - damping/(2 x {edge:.2f}) = {weak_formula:.4f}")
print("all tests passed")
```

Running it gives:

```
THEOREM, f = 1/(1+x)^2, integral of f = 1 (dimensionless)
  G(10) = 0.963114
  G(100) = 0.999179
  G(1000) = 0.999987
INSULATOR, one Lorentz oscillator
  strength, resonance, damping = 10.0, 5.0, 1.0 eV
  static index n(0) = 2.2361
  n = 1 crossed at 5.7645 eV
  area of n-1 below crossing = 9.3105 eV
  area of n-1 above crossing = -9.3105 eV
  |integral of n-1| = 3.1e-14 eV
  |integral of eps1-1| = 6.8e-14 eV
  integral of n-1 up to 100 eV = 0.5008 eV
  cutoff formula wp^2/(2 cutoff) = 0.5000 eV
CONDUCTOR, Drude + Lorentz
  Drude strength, damping = 6.0, 0.5 eV
  Lorentz strength, resonance, damping = 8.0, 4.0, 1.0 eV
  hbar sigma0/epsilon0 = 72.0000 eV
  sigma0 = 9.6854e+05 S/m
  |integral of n-1| = 1.4e-11 eV
  integral of eps1-1 = -113.0973 eV
  -pi hbar sigma0/(2 epsilon0) = -113.0973 eV
  y = 10 eV: G for n-1 = 5.711e+00 eV, G for eps1-1 = -111.4104 eV
  y = 100 eV: G for n-1 = 6.488e-03 eV, G for eps1-1 = -113.0844 eV
  y = 1000 eV: G for n-1 = 6.441e-05 eV, G for eps1-1 = -113.0972 eV
CONDUCTOR, Gaussian sigma1
  hbar sigma0/epsilon0, width = 20.0, 6.0 eV
  |integral of n-1| = 7.2e-12 eV
  integral of eps1-1 = -31.4159 eV
  -pi hbar sigma0/(2 epsilon0) = -31.4159 eV
PLASMA, energies in units of the plasma energy
  lossless: integral of n-1 = -1.5708
  damping 0.01: |integral of n-1| = 1.6e-11
  damping 0.01: integral of n up to 0.10 = 1.5211
  estimate pi/2 - damping/(2 x 0.10) = 1.5208
all tests passed
```
